\section*{Static permittivity of a nonconducting dielectric from its absorption spectrum}

\section*{The problem}

The capacitance of an interconnect depends on the permittivity of its insulator at frequencies far below the lattice vibrations. A spectrometer measures something else: how strongly the insulator absorbs at infrared and higher frequencies. This problem finds how absorption, taken over all frequencies, fixes the static permittivity, and applies the relation to a model of LiF. The infrared and higher frequencies suffice only if the insulator does not absorb below them.

Consider an isotropic medium in a weak macroscopic field $E$ that varies slowly in space. The polarization is linear in the field, does not depend on the origin of time, and follows the field at the same place:
\begin{equation}
P(t)=\varepsilon_0\int_0^\infty \chi(s)\,E(t-s)\,ds .
\label{eq:def}
\end{equation}
The kernel $\chi(s)$ is real. The integral starts at $s=0$ because the polarization cannot depend on later fields; this is causality. Until part (e) the medium is stable and nonconducting in the sense that $\int_0^\infty|\chi|\,ds$ is finite. Fields vary as $e^{-i\omega t}$, and $\varepsilon(\omega)$ is the relative permittivity.

\section*{(a) Two integrals over one kernel}

\emph{Express $\varepsilon(0)$ and $\mathrm{Im}\,\varepsilon(\omega)$ through $\chi(t)$, and show that $\mathrm{Im}\,\varepsilon$ measures absorption.}

\textbf{Solution.} For $E=E_0e^{-i\omega t}$ the delayed field is $E(t-s)=E(t)\,e^{i\omega s}$, so $P=\varepsilon_0\hat\chi(\omega)E$ with
\begin{equation}
\hat\chi(\omega)=\int_0^\infty\chi(t)\,e^{i\omega t}\,dt,\qquad \varepsilon(\omega)=1+\hat\chi(\omega),
\end{equation}
the second relation following from $\varepsilon_0\varepsilon E=\varepsilon_0E+P$. Since $\chi$ is real,
\begin{equation}
\varepsilon(0)-1=\int_0^\infty\chi(t)\,dt,\qquad
\mathrm{Im}\,\varepsilon(\omega)=\int_0^\infty\chi(t)\sin\omega t\,dt .
\label{eq:two}
\end{equation}
The integrand of $\hat\chi$ is bounded by the integrable function $|\chi|$, so $\hat\chi$ is continuous, and $\varepsilon(0)$ is the limit of $\varepsilon(\omega)$ as $\omega\to0$.

For the real field $E_0\cos\omega t$ the polarization is the real part of $\varepsilon_0\hat\chi E_0e^{-i\omega t}$, which is $\varepsilon_0E_0(\mathrm{Re}\,\hat\chi\cos\omega t+\mathrm{Im}\,\hat\chi\sin\omega t)$. The power given to unit volume is $E\,dP/dt$. In its time average the product $\cos\omega t\sin\omega t$ vanishes and $\cos^2\omega t$ gives $\tfrac12$:
\begin{equation}
\left\langle E\,\frac{dP}{dt}\right\rangle=\tfrac12\,\varepsilon_0\,\omega\,E_0^2\,\mathrm{Im}\,\varepsilon(\omega).
\end{equation}
A passive medium, which cannot deliver net power, therefore has $\mathrm{Im}\,\varepsilon\ge0$ for $\omega>0$.

\section*{(b) The sine integral}

\emph{Let $\mathrm{Si}(X)=\int_0^X(\sin x/x)\,dx$. Show that it is bounded for $X\ge0$ and find its limit as $X\to\infty$.}

\textbf{Solution.} For $x>0$ write $1/x=\int_0^\infty e^{-xs}ds$. The order of integration may be changed because $\int_0^X|\sin x|/x\,dx$ is finite. The inner integral is
\begin{equation}
\int_0^X e^{-sx}\sin x\,dx=\frac{1-e^{-sX}(\cos X+s\sin X)}{1+s^2},
\end{equation}
as differentiation with respect to $X$ confirms: both sides have derivative $e^{-sX}\sin X$ and vanish at $X=0$. Since $\int_0^\infty ds/(1+s^2)=\pi/2$,
\begin{equation}
\mathrm{Si}(X)=\frac{\pi}{2}-\int_0^\infty e^{-sX}\,\frac{\cos X+s\sin X}{1+s^2}\,ds .
\end{equation}
The numerator is the scalar product of $(1,s)$ with a unit vector, so its magnitude is at most $\sqrt{1+s^2}$. The last integral is then at most $\int_0^\infty e^{-sX}ds=1/X$ in magnitude, and
\begin{equation}
\left|\mathrm{Si}(X)-\frac{\pi}{2}\right|\le\frac1X .
\end{equation}
The limit is $\pi/2$. For $X\ge1$ this also gives $|\mathrm{Si}|\le\pi/2+1$. For $X\le1$ the integrand lies between 0 and 1, so $0\le\mathrm{Si}\le1$. Hence $|\mathrm{Si}(X)|\le\pi/2+1$ for all $X\ge0$.

\section*{(c) From absorption to static response}

\emph{Integrate $\mathrm{Im}\,\varepsilon/\omega$ over a finite band $\delta<\omega<\Omega$, then widen the band to all positive frequencies. What does the result say about $\varepsilon(0)$?}

\textbf{Solution.} Insert \eqref{eq:two}. Over the finite band the double integrand is bounded by $|\chi(t)|/\delta$, which is integrable, so the order may be changed. With $x=\omega t$,
\begin{equation}
\int_\delta^\Omega\frac{\mathrm{Im}\,\varepsilon(\omega)}{\omega}\,d\omega
=\int_0^\infty\chi(t)\bigl[\mathrm{Si}(\Omega t)-\mathrm{Si}(\delta t)\bigr]dt .
\label{eq:band}
\end{equation}
For each $t>0$ the bracket tends to $\pi/2-0$ as $\Omega\to\infty$ and $\delta\to0$. By part (b) it is bounded by $\pi+2$ for all $t$, and $|\chi|$ is integrable, so dominated convergence allows the limit under the integral. The right side becomes $(\pi/2)\int_0^\infty\chi\,dt=(\pi/2)[\varepsilon(0)-1]$, and therefore
\begin{equation}
\boxed{\;\varepsilon(0)=1+\frac{2}{\pi}\int_0^\infty\frac{\mathrm{Im}\,\varepsilon(\omega)}{\omega}\,d\omega\;}
\label{eq:law}
\end{equation}
In a passive medium the integrand is not negative, so the integral converges absolutely and $\varepsilon(0)\ge1$. Each absorption band raises the static permittivity. Because $d\omega/\omega$ has no unit, photon energy may replace $\omega$.

``Static'' means below every absorption band, including slow ones. Consider polar groups that relax with time $\tau$, so that $\chi(t)=(S/\tau)e^{-t/\tau}$ and $\hat\chi=S/(1-i\omega\tau)$. Then $\mathrm{Im}\,\hat\chi/\omega=S\tau/(1+\omega^2\tau^2)$, and the part of the integral below $\omega_1$ is
\begin{equation}
\frac2\pi\int_0^{\omega_1}\frac{S\tau\,d\omega}{1+\omega^2\tau^2}=\frac{2S}{\pi}\arctan(\omega_1\tau).
\end{equation}
The whole band gives $S$ for any $\tau$. A measurement that starts at $\omega_1\gg1/\tau$ misses nearly all of it, and so gives the permittivity without the relaxation.

\section*{(d) What causality does}

\emph{Suppose that the kernel also extended to $t<0$. What would the integral give? Evaluate both sides for $\chi(t)=(t+a)e^{-(t+a)^2}$ at $t>-a$ and zero earlier, with time in units of the kernel's width and $a=0.5$.}

\textbf{Solution.} Equation \eqref{eq:band} holds with the time integral taken from $-\infty$. Since $\mathrm{Si}$ is odd, the bracket now tends to $-\pi/2$ for $t<0$, and
\begin{equation}
\frac2\pi\int_0^\infty\frac{\mathrm{Im}\,\hat\chi}{\omega}\,d\omega=\int_{-\infty}^{\infty}\mathrm{sgn}(t)\,\chi(t)\,dt ,
\end{equation}
whereas the static response is $\int\chi\,dt$ without the sign. The two agree when nothing precedes the field. In general $\mathrm{Im}\,\hat\chi$ contains the odd part of $\chi(t)$ and $\hat\chi(0)$ the even part. Causality ties them together, because a kernel that vanishes at $t<0$ has an even part equal to $\mathrm{sgn}(t)$ times its odd part.

For the given kernel put $v=t+a$. The static response is $\int_0^\infty ve^{-v^2}dv=\tfrac12$. The part after $t=0$ is $\tfrac12e^{-a^2}$ and the part before is $\tfrac12(1-e^{-a^2})$, so the signed integral is $e^{-a^2}-\tfrac12=0.2788$ at $a=0.5$. Gauss--Legendre quadrature of the sine transform, and then of the frequency integral, also gives 0.2788, well below the static 0.5000. With $a=0$ the same procedure gives 0.5000.

\section*{(e) A conducting medium}

\emph{Let the medium have a dc conductivity $\sigma$, with the transported charge counted in $P$. Find what replaces \eqref{eq:law}, and apply it to free carriers with kernel $\chi(t)=(\omega_p^2/\gamma)(1-e^{-\gamma t})$.}

\textbf{Solution.} In a constant field the polarization must finally grow at the rate $dP/dt=\sigma E$. By \eqref{eq:def} the rate for a field switched on at $t=0$ is $\varepsilon_0\chi(t)E$, so $\chi(t)\to\sigma/\varepsilon_0$ at late times. The kernel is not integrable and part (c) does not apply. Assume that the remainder $\chi_r=\chi-\sigma/\varepsilon_0$ is integrable. The transform of the constant, with a factor $e^{-\eta t}$ and $\eta\to0^+$, is $1/(\eta-i\omega)\to i/\omega$ for $\omega\neq0$. Hence
\begin{equation}
\varepsilon(\omega)=1+\hat\chi_r(\omega)+\frac{i\sigma}{\varepsilon_0\omega}.
\end{equation}
The last term is imaginary, so $\mathrm{Re}\,\varepsilon$ has the finite limit $1+\hat\chi_r(0)$. Part (c) applied to $\chi_r$ gives
\begin{equation}
\mathrm{Re}\,\varepsilon(0)=1+\frac2\pi\int_0^\infty\frac1\omega\left[\mathrm{Im}\,\varepsilon(\omega)-\frac{\sigma}{\varepsilon_0\omega}\right]d\omega .
\label{eq:sub}
\end{equation}
If the subtraction is omitted and the integral starts at $\omega_{\min}$, the result contains the excess
\begin{equation}
\frac2\pi\int_{\omega_{\min}}^\infty\frac{\sigma}{\varepsilon_0\omega^2}\,d\omega=\frac{2}{\pi}\,\frac{\sigma}{\varepsilon_0\omega_{\min}},
\label{eq:leak}
\end{equation}
which diverges as $\omega_{\min}\to0$.

For the free carriers $\sigma/\varepsilon_0=\omega_p^2/\gamma$ and $\chi_r=-(\omega_p^2/\gamma)e^{-\gamma t}$, so $\mathrm{Re}\,\varepsilon(0)-1=-\omega_p^2/\gamma^2$. With $\omega_p=1.5$ and $\gamma=0.8$ in a common unit this is $-2.25/0.64=-3.516$. In the frequency integral, $\mathrm{Im}\,\varepsilon=\omega_p^2\gamma/[\omega(\omega^2+\gamma^2)]$, and the bracket in \eqref{eq:sub} becomes $-\omega_p^2\omega/[\gamma(\omega^2+\gamma^2)]$. Quadrature from $\omega=10^{-4}$ upward gives $-3.515$; the omitted piece is $-(2/\pi)(\omega_p^2/\gamma^3)\,10^{-4}\approx-0.0003$. The medium is passive, yet $\mathrm{Re}\,\varepsilon(0)<1$: the subtraction makes the integrand negative, because inertia delays the current.

\section*{(f) One absorption band}

\emph{A polarization obeys $\ddot P+\gamma\dot P+\omega_0^2P=\varepsilon_0S\omega_0^2E$ with $\gamma>0$. Find $(2/\pi)\int\mathrm{Im}\,\hat\chi/\omega\,d\omega$ and the first moment $(2/\pi)\int\omega\,\mathrm{Im}\,\hat\chi\,d\omega$, both over positive frequencies.}

\textbf{Solution.} For $e^{-i\omega t}$, $\hat\chi=S\omega_0^2/(\omega_0^2-\omega^2-i\gamma\omega)$, so
\begin{equation}
\mathrm{Im}\,\hat\chi=\frac{S\omega_0^2\gamma\omega}{D(\omega)},\qquad D(\omega)=(\omega_0^2-\omega^2)^2+\gamma^2\omega^2 .
\end{equation}
The integrals needed are $K_0=\int_0^\infty d\omega/D$ and $K_2=\int_0^\infty\omega^2d\omega/D$. Put $\omega=\omega_0^2/v$. Then $|d\omega|=\omega_0^2dv/v^2$ and $D(\omega)=(\omega_0^4/v^4)D(v)$, so
\begin{equation}
K_0=\int_0^\infty\frac{\omega_0^2}{v^2}\,\frac{v^4}{\omega_0^4}\,\frac{dv}{D(v)}=\frac{K_2}{\omega_0^2}.
\end{equation}
Next add $\omega_0^2K_0$ to $K_2$, divide numerator and denominator by $\omega^2$, and use $u=\omega-\omega_0^2/\omega$, which rises from $-\infty$ to $\infty$ with $du=(1+\omega_0^2/\omega^2)\,d\omega$:
\begin{equation}
K_2+\omega_0^2K_0=\int_0^\infty\frac{1+\omega_0^2/\omega^2}{(\omega-\omega_0^2/\omega)^2+\gamma^2}\,d\omega
=\int_{-\infty}^\infty\frac{du}{u^2+\gamma^2}=\frac\pi\gamma .
\end{equation}
The two terms are equal, so $K_2=\pi/(2\gamma)$ and $K_0=\pi/(2\gamma\omega_0^2)$. Therefore
\begin{equation}
\frac2\pi\int_0^\infty\frac{\mathrm{Im}\,\hat\chi}{\omega}\,d\omega=S,\qquad
\frac2\pi\int_0^\infty\omega\,\mathrm{Im}\,\hat\chi\,d\omega=S\omega_0^2 .
\label{eq:moments}
\end{equation}
The first value is the static response $P/(\varepsilon_0E)$ read from the equation of motion. Damping changes the width and height of the band but neither integral. At a fixed first moment $S\omega_0^2$, the static contribution varies as $1/\omega_0^2$: a soft band yields further to a constant force.

\section*{(g) LiF: lattice and electrons}

\emph{Model the lattice of LiF as ion pairs with reduced mass $\mu$, Born charge $Z^*e$ and volume $V$ per pair. Find $S$ for the lattice and then $\varepsilon(0)$. Rough typical parameters are: phonon energy 38~meV with damping 2~meV, $Z^*=1.05$, cubic lattice constant 0.403~nm with four pairs per cell, and masses 6.94~u and 18.998~u. Let one oscillator at 17~eV with damping 2~eV and strength 0.9 stand for the electronic contribution to $\varepsilon(0)$.}

\textbf{Solution.} The Born charge is defined by the polarization $Z^*eu/V$ that a relative displacement $u$ produces at zero macroscopic field. The displacement obeys
\begin{equation}
\mu(\ddot u+\gamma\dot u+\omega_0^2u)=Z^*eE .
\label{eq:ion}
\end{equation}
Multiplication by $Z^*e/(V\mu)$ turns this into the equation of part (f) with $\varepsilon_0S\omega_0^2=Z^{*2}e^2/(V\mu)$. Here $\mu=6.94\times18.998/25.938=5.083$~u and $V=0.403^3/4=0.01636$~nm$^3$. With $\omega_0=(38~\mathrm{meV})/\hbar$,
\begin{equation}
S=\frac{Z^{*2}e^2}{\varepsilon_0V\mu\omega_0^2}
=\frac{(1.05)^2e^2\hbar^2}{\varepsilon_0\,(0.01636~\mathrm{nm^3})(5.083~\mathrm u)(38~\mathrm{meV})^2}=6.94 .
\end{equation}
Adaptive quadrature of $\mathrm{Im}\,\hat\chi/\omega$ gives 6.944 for the lattice and 0.900 for the electrons, so
\begin{equation}
\varepsilon(0)=1+0.900+6.944=8.844\approx8.8 .
\end{equation}
The lattice part can also be reached without any spectrum. A Runge--Kutta solution of \eqref{eq:ion} in a constant field of 1~MV/cm, continued until the ringing has died out, ends at $u=0.598$~pm. The polarization $Z^*eu/V$ divided by $\varepsilon_0E$ is again 6.944.

The first moments are $6.944\times(0.038~\mathrm{eV})^2=0.01003~\mathrm{eV}^2$ for the lattice and $0.9\times(17~\mathrm{eV})^2=260.1~\mathrm{eV}^2$ for the electrons. The electronic moment is about 26\,000 times larger, yet the lattice adds 7.7 times as much to $\varepsilon(0)$, because the squared energies differ by a factor of about 200\,000. The single oscillator represents the electronic share of $\varepsilon(0)$, not the full electronic moment: each electron per ion pair carries $e^2\hbar^2/(\varepsilon_0Vm_e)=84~\mathrm{eV}^2$, so 260~eV$^2$ corresponds to about 3 of the 12 electrons, and for all of them the ratio would be near 100\,000.

\section*{(h) What a spectrum of limited range gives}

\emph{Compare the integral up to 1~eV, between the two bands, with $\varepsilon(0)-\mathrm{Re}\,\varepsilon(1~\mathrm{eV})$. Then estimate what is lost if the spectrometer starts at 5~meV.}

\textbf{Solution.} At a window energy $w$ far above the phonon $E_l$ and far below the electronic resonance $E_e$, the leading terms are $\mathrm{Re}\,\hat\chi_l\approx-S_lE_l^2/w^2$ and $\mathrm{Re}\,\hat\chi_e\approx S_e(1+w^2/E_e^2)$. Hence
\begin{equation}
\varepsilon(0)-\mathrm{Re}\,\varepsilon(w)\approx S_l+S_l\frac{E_l^2}{w^2}-S_e\frac{w^2}{E_e^2}.
\end{equation}
At 1~eV the corrections are $+0.010$ and $-0.003$. The model has $\mathrm{Re}\,\varepsilon(1~\mathrm{eV})=1.893$, and the difference is $8.8435-1.8930=6.9505$. The absorption integral up to 1~eV is 6.947. It exceeds $S_l$ by the low-energy tail of the electronic oscillator, about $(2/\pi)S_e\gamma_ew/E_e^2=0.004$. The two quantities thus agree to better than 0.1\% of either. In a transparent window $\mathrm{Re}\,\varepsilon$ is nearly the squared refractive index. At energies far from the bands on both sides, the difference between $\varepsilon(0)$ and this value therefore measures the absorption below the window, weighted by $1/\omega$. In this model that is the infrared absorption of the lattice; in other media it includes any slow relaxation.

Well below the phonon, $D\approx\omega_0^4$ and $\mathrm{Im}\,\hat\chi/\omega\approx S\gamma/\omega_0^2$, a constant. The part below 5~meV is then
\begin{equation}
\frac2\pi\,\frac{S\gamma\,\omega_{\min}}{\omega_0^2}=\frac2\pi\,\frac{6.944\times2\times5}{38^2}=0.0306 ,
\end{equation}
with energies in meV. Quadrature gives 0.0310. The loss is 0.4\% of the lattice part, provided that no slow relaxation of the kind in part (c) lies below the limit.

\section*{(i) The model beside real dielectrics}

\emph{Estimate the main effects that the example leaves out, and say what it implies for a low-permittivity insulator.}

\textbf{Solution.} \emph{Warming.} Take a rough volume expansion of $10^{-4}$ per kelvin and a phonon frequency that varies as $V^{-g}$ with $g=2$. At fixed $Z^*$, $S\propto1/(V\omega_0^2)\propto V^{2g-1}=V^3$. Warming by 100~K multiplies $S$ by $1.01^3$ and raises $\varepsilon(0)$ by 0.21. The anharmonic shift at fixed volume is left out.

\emph{Shape of the spectrum.} A weak multiphonon side band near 62~meV, with an assumed strength of 0.1, adds 0.1 by \eqref{eq:moments} if the main band is left unchanged. If it borrows its strength from the main band, so that the lattice first moment stays at the value set by $Z^*$, the band at 38~meV loses $0.1\times(62/38)^2=0.27$ and the net change is $-0.17$. The electronic oscillator has a false tail inside the band gap: below a rough gap of 13~eV lies 0.095 of its 0.900. This misplaces absorption but leaves the total at the chosen strength.

\emph{Leakage.} For an assumed resistivity of $10^{13}~\Omega\,$cm, \eqref{eq:leak} gives an excess of $1.1\times10^{-4}$ if the unsubtracted integral starts at 1~kHz, and 0.11 if it starts at 1~Hz.

\emph{Field strength.} Let the ionic repulsion fall off exponentially with a rough range $r=30$~pm. An ion displaced by $u$ between two neighbours feels a repulsive force proportional to $e^{u/r}-e^{-u/r}=2\sinh(u/r)$. Relative to the linear law, force over displacement rises by about $(u/r)^2/6=6.6\times10^{-5}$ at 1~MV/cm. The net stiffness also contains electrostatic terms, so this gives a scale and not the change of $\varepsilon(0)$. Breakdown is outside the model.

Real LiF has a static permittivity of roughly 9 and an optical one of roughly 1.9, so the model lies in the right range; its parameters were chosen as typical of LiF, and this is no independent prediction. With the values assumed here, warming moves the result most, by 2.4\% of $\varepsilon(0)$. LiF is not a low-permittivity insulator, and it shows why a low refractive index is not enough: the infrared bands must be weak as well. With the other bands held fixed, a band adds less if its strength $S$ is reduced, or if it is moved to higher frequency at fixed first moment. Porous interlayer films can depart from the example through polar groups or absorbed water, whose slow relaxation adds its full $S$ to $\varepsilon(0)$ even when an infrared spectrum does not reach it. The capacitance at a working frequency $\omega$ contains this addition in full only if $\omega\tau\ll1$; for $\omega\tau\gg1$ the relaxation no longer follows the field.

Numerical values quoted here were computed with a short program.
